Deposition that leaks into the off-time

When the current source of a pulse plater switches off, the metal surface still holds the electrons that kept it at its overpotential. These electrons reduce metal ions after the interruption. The derivation below finds how fast this deposition fades, how much charge it carries, and what it takes from the on-time.

1. Conventions and premises

All currents, charges and capacitances are per unit electrode area. Cathodic current is positive. The overpotential η is the amount by which the electrode potential lies below the equilibrium potential of the metal/ion couple, so η is positive during deposition. It excludes the ohmic drop in the solution. The symbol ln is the natural logarithm.

The premises are:

(a) The surface is uniform, and metal deposition is the sole faradaic reaction.
(b) The concentration of metal ions at the surface is constant in time. The equilibrium potential is then constant too.
(c) The double layer has a constant capacitance C.
(d) The deposition current follows the Tafel law

i_F = i₀ exp(η/b), with b = RT/(αF).   (1)

Here i₀ is the exchange current density, α the cathodic transfer coefficient, R the gas constant, T the temperature and F the Faraday constant. The slope b is a voltage per factor e in current. The slope per decade is b ln 10.
(e) At the instant of interruption, t = 0, the faradaic current equals the pulse current i_p.
(f) For 0 < t < t_off the external current is zero.

Premise (d) leaves out the reverse reaction, and premise (e) requires a double layer that has finished charging. Sections 5 and 6 turn both into conditions that can be calculated.

2. Charge balance at the interface

The external circuit delivers electrons to the metal surface at the rate i_ext, and the deposition reaction consumes them at the rate i_F. The difference is stored in the double layer. A change dη stores the charge C dη, so

C dη/dt = i_ext − i_F.   (2)

With i_ext = 0 this becomes

C dη/dt = −i_F.   (3)

The electrode therefore discharges through its own deposition reaction. No net current crosses the solution during this process, because the faradaic current and the charging current of the double layer cancel at each point of the uniform surface. The ohmic drop is then zero and does not enter the decay.

3. The decay of the current

Differentiate the Tafel law (1) with respect to time:

di_F/dt = (i_F/b) dη/dt.

Insert dη/dt from (3):

di_F/dt = −i_F²/(bC).   (4)

The current appears squared: one factor comes from the slope of the exponential, the other from the rate of discharge. Divide (4) by −i_F². The left side is then the derivative of 1/i_F:

d(1/i_F)/dt = 1/(bC).

The reciprocal current grows linearly in time. Integration from 0 to t, with i_F(0) = i_p, gives

1/i_F(t) = 1/i_p + t/(bC),

and therefore

i_F(t) = i_p/(1 + i_p t/(bC)).   (5)

It is convenient to define the time

τ = bC/i_p.   (6)

Equation (5) then reads i_F = i_p/(1 + t/τ). After one τ the current has fallen to one half. After a further τ it is one third, where an exponential decay with the same half-life would have reached one quarter.

Writing (5) as i_F = bC/(τ + t) shows a second property. For t much longer than τ, the current approaches bC/t, which no longer contains i_p. Two electrodes interrupted at different pulse currents thus approach the same late current if they share b and C.

4. The charge deposited during the off-time

The leaked charge is the integral of (5) over the off-time:

q_off = ∫₀^t_off i_p dt/(1 + t/τ) = i_p τ ln(1 + t_off/τ).

Since i_p τ = bC,

q_off = bC ln(1 + i_p t_off/(bC)).   (7)

The same result follows from the stored charge, without the time integral. By (3), the deposited charge equals C times the fall in overpotential. By (1), a fall in current from i_p to i_F(t_off) corresponds to a fall in overpotential of

η_p − η(t_off) = b ln(i_p/i_F(t_off)) = b ln(1 + t_off/τ),   (8)

where η_p = b ln(i_p/i₀) is the overpotential at interruption. Multiplication by C returns (7).

Three consequences help in the choice of a waveform.

First, for t_off much shorter than τ, the expansion ln(1 + x) ≈ x gives q_off ≈ i_p t_off. Deposition then continues through the off-time at nearly the pulse rate, and the pulse is hardly a pulse for the reaction.

Second, for t_off much longer than τ, the leak is concentrated near its start. Half of q_off has been deposited at the time t_h for which ln(1 + t_h/τ) = ½ ln(1 + t_off/τ). Hence

t_h = τ [√(1 + t_off/τ) − 1].   (9)

Third, a larger capacitance gives a larger leak at fixed i_p, b and t_off. To see this, set B = bC and x = i_p t_off/B. The derivative of B ln(1 + i_p t_off/B) with respect to B is

ln(1 + x) − x/(1 + x).

This expression is zero at x = 0, and its own derivative, x/(1 + x)², is positive for x > 0. The expression is therefore positive for x > 0, and q_off rises with B.

5. The condition on the reverse reaction

Equation (7) grows without bound as t_off increases, but the double layer can give up no more than Cη_p before it reaches equilibrium. The formula reaches this amount when 1 + t_off/τ = i_p/i₀. The off-time must therefore stay below

t_max = bC (1/i₀ − 1/i_p).   (10)

A bound on the error for shorter off-times requires the reverse reaction. Let the metal ion take up z electrons, and let the rate-determining step occur once per deposited atom, with the other steps at equilibrium. Thermodynamic consistency then fixes the ratio of reverse to forward current:

r = exp(−zFη/(RT)).   (11)

The net current is i₀ exp(η/b) (1 − r). Start this fuller model from the same overpotential η_p as the Tafel model, and define

y = exp((η_p − η)/b).

The forward current is then i_p/y. Differentiation of y, with C dη/dt equal to minus the net current, gives

dy/dt = −(y/b) dη/dt = (y/(bC)) (i_p/y)(1 − r) = (1 − r)/τ.   (12)

Because r is positive, y grows no faster than in the Tafel model, so y ≤ 1 + t/τ. The overpotential thus stays at or above its Tafel value. Since r falls as η rises, r stays at or below the value ε that (11) takes at the Tafel overpotential at the end of the off-time. With zFb/(RT) = z/α this value is

ε = [i₀/i_F(t_off)]^(z/α),   (13)

where i_F(t_off) comes from (5). For t_off < t_max, ε is less than 1.

Integration of (12) with 0 ≤ r ≤ ε gives

1 + (1 − ε) t_off/τ ≤ y(t_off) ≤ 1 + t_off/τ.

The net deposited charge is C(η_p − η) = bC ln y. The function ln(1 + x) is concave and vanishes at x = 0, so ln(1 + (1 − ε)x) ≥ (1 − ε) ln(1 + x). Therefore

(1 − ε) q_off ≤ q_net ≤ q_off.   (14)

The reverse reaction lowers the leaked charge by at most the fraction ε. The condition for its neglect is thus a small ratio of i₀ to the current that remains at the end of the off-time.

6. The condition on the on-time

Premise (e) states that the faradaic current has reached i_p before the interruption. To test it, apply (2) with i_ext = i_p during an on-time of length t_on. Again use the Tafel law, and let y = i_p/i_F. Then

dy/dt = −(i_p/i_F²) di_F/dt = −(i_p/i_F²)(i_F/b)(i_p − i_F)/C = −(y − 1)/τ.   (15)

The difference y − 1 decays exponentially during the on-time. During the off-time, the same variable obeys dy/dt = 1/τ, as shown by (4).

Let the pulse train be periodic, with y₁ at the start of each on-time and y₂ at its end. The two intervals give

y₂ = 1 + (y₁ − 1) exp(−t_on/τ),
y₁ = y₂ + t_off/τ.

Insert the second equation into the first and collect the terms in y₂ − 1:

(y₂ − 1)[1 − exp(−t_on/τ)] = (t_off/τ) exp(−t_on/τ).

Division by the bracket gives

y₂ = 1 + (t_off/τ)/[exp(t_on/τ) − 1].   (16)

Premise (e) holds closely when y₂ − 1 is much less than 1. An on-time of a few τ may fall short of this if the off-time is long, because the double layer must first recover the charge it lost.

For a periodic train without premise (e), the off-time begins at the faradaic current i_p/y₂. Replacing i_p by this value in (7) gives

q_off,per = bC ln(1 + t_off/(τ y₂)).   (17)

7. Where the leaked charge comes from

Integrate (2) over one full period of the periodic train. The overpotential returns to its starting value, so the integral of C dη/dt is zero. The integral of i_ext is i_p t_on. Hence

q_on + q_off,per = i_p t_on,   (18)

where q_on is the charge deposited during the on-time. The leak adds no metal to the period. It moves part of the deposition from the on-time into the off-time. The average deposition current remains

i_avg = i_p t_on/(t_on + t_off).   (19)

The fraction of metal deposited while the source is off is

f = q_off,per/(i_p t_on) = (τ/t_on) ln(1 + t_off/(τ y₂)).   (20)

When y₂ is close to 1, f is close to (τ/t_on) ln(1 + t_off/τ). By the argument of Section 4, with τ in place of B and t_off in place of i_p t_off, this last expression rises with τ. At fixed times, b and C, a larger pulse current shortens τ and so confines a larger fraction of the deposition to the on-time.

8. Numerical illustration: nickel with a millisecond-scale off-time

Consider a model of nickel plating from a Watts bath, in which each Ni²⁺ ion takes up two electrons, so z = 2. The bath temperature is 328 K. The pulse current density is 100 mA/cm², the on-time 0.2 ms and the off-time 1 ms.

The kinetic parameters are assumed: a transfer coefficient α = 0.5, a double-layer capacitance C = 40 µF/cm² and an exchange current density i₀ = 0.01 mA/cm². The results below belong to this model electrode.

Step 1, the time scale. The Tafel slope is b = RT/(αF) = 56.5 mV per factor e, or 130 mV per decade. The product bC is 2.26 µC/cm². Equation (6) gives τ = 22.6 µs, so t_off/τ = 44.2 and t_on/τ = 8.84.

Step 2, the current. Equation (5) gives a remaining deposition current of 2.21 mA/cm² at the end of the off-time. The overpotential has fallen from 521 mV to 305 mV.

Step 3, the charge. Equation (7) gives

q_off = 8.62 µC/cm².

Division by two elementary charges per atom gives 0.269 nickel atoms per nm² in each off-time. By (9), half of them are deposited within the first 129 µs.

Step 4, the reverse reaction. Equation (10) gives t_max = 226 ms, which exceeds the off-time. From (13), ε = 4.2 × 10⁻¹⁰. By (14), the reverse reaction lowers q_off by no more than this fraction.

Step 5, the on-time. Equation (16) gives y₂ − 1 = 0.0064. In the periodic train the faradaic current at interruption is therefore 99.37 mA/cm², and (17) gives a leaked charge of 8.60 µC/cm². This differs from the result of Step 3 by 0.16 percent.

Step 6, the share of the deposit. The source supplies i_p t_on = 20 µC/cm² per period. By (20), 43.0 percent of the nickel is deposited while the source is off. The average current density remains 16.7 mA/cm², as (19) requires. For this model electrode, the programmed on-time is thus not the time during which all the metal is deposited, although the programmed charge gives the correct amount of metal per period.